**Hole Landau levels of a (001) well from axial four-component blocks**

The program computes hole levels in the four-band Luttinger model, with conserved label N = n + m_j + 3/2, where n is the oscillator index and m_j the band angular momentum of the valence electron. Components with negative n are deleted in the blocks N = 0, 1 and 2. It asserts that the 30 lowest levels of the merged blocks agree with a direct diagonalization of the rotation-averaged Hamiltonian in a displaced, squeezed oscillator basis that makes no use of N. It also asserts the sign of the Zeeman term on a one-remote-band model, the z expansion against finite differences for N = 5, and the N = 0 level against the finite-well matching condition. With the missing components retained, the true levels survive, but false levels appear below the true ground level. For a 10 nm, 150 meV well at 10 T with round parameters, the lowest level is 9.82 meV in N = 3, followed by 11.28 meV in N = 0. The output also sizes several neglected single-particle effects. Warping gives the largest of the printed shifts, 1.9 meV with 8 well functions; a larger well basis raises it to about 2.0 meV.

## Numerical check

```python
"""Hole Landau levels of a (001) quantum well, axial four-band Luttinger model.

Result under test: N = n + mj + 3/2 is conserved (n oscillator index, mj angular
momentum of the valence-electron state).  The spinor (3/2, 1/2, -1/2, -3/2) has
indices (N-3, N-2, N-1, N); components with negative index are deleted.  The
union of the blocks N = 0, 1, 2, ... is the whole spectrum, without false levels.

Energies are hole energies in meV, lengths in nm, magnetic field in T.
g1, g2, g3, kappa: Luttinger parameters; k = -i grad + eA/hbar, [kx,ky] = -i/l^2.
z operators are tuples (kz, kz^2, potential) of matrices in some z basis.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq

HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21        # hbar^2/2m0, meV nm^2
g1, g2, g3, kappa = 7.0, 2.0, 3.0, 1.2
WIDTH, DEPTH, FIELD = 10.0, 150.0, 10.0


def length_squared(field):
    return sc.hbar / (sc.e * field) * 1e18


ZEEMAN = HB2M / length_squared(FIELD)                # mu_B * B in meV


def sine_basis(size, margin=8.0):
    """z operators, and z itself, in sine functions of a box around the well."""
    box = WIDTH + 2 * margin
    m = np.arange(1, size + 1)
    row, col = m[:, None], m[None, :]
    odd = (row + col) % 2 == 1
    diff = np.where(odd, row**2 - col**2, 1).astype(float)
    kz = -1j * np.where(odd, 4 * row * col / (box * diff), 0)
    z = np.where(odd, -8 * box * row * col / (np.pi**2 * diff**2), 0)

    def cosine_integral(p):
        safe = np.where(p == 0, 1, p) * np.pi
        value = (np.sin(safe * (margin + WIDTH) / box)
                 - np.sin(safe * margin / box)) / safe
        return np.where(p == 0, WIDTH / box, value)

    inside = cosine_integral(row - col) - cosine_integral(row + col)
    potential = DEPTH * (np.eye(size) - inside)
    return (kz, np.diag((m * np.pi / box)**2), potential), z


def difference_grid(step, margin=8.0):
    """z operators by central finite differences."""
    count = int(round((WIDTH + 2 * margin) / step)) - 1
    distance = np.abs(step * np.arange(1, count + 1) - margin - WIDTH / 2)
    potential = np.where(distance > WIDTH / 2, DEPTH, 0.0)
    potential[np.abs(distance - WIDTH / 2) < 1e-8] = DEPTH / 2
    up = np.eye(count, k=1)
    return (-1j * (up - up.T) / (2 * step),
            (2 * np.eye(count) - up - up.T) / step**2, np.diag(potential))


def block(N, zops, field=FIELD, keep_missing=False):
    """Axial Landau block N; keep_missing=True retains negative indices."""
    kz, kz2, potential = zops
    d = len(kz)
    one = np.eye(d)
    l2 = length_squared(field)
    unit = HB2M / l2
    n = np.arange(4) + N - 3
    H = np.zeros((4, d, 4, d), complex)
    for c in range(4):
        s = 1 if c in (0, 3) else -1
        H[c, :, c, :] = (HB2M * (g1 - 2 * s * g2) * kz2 + potential
                         + unit * ((g1 + s * g2) * (2 * n[c] + 1)
                                   + 2 * kappa * (1.5 - c)) * one)
    for c, s in ((0, -1), (2, 1)):
        term = s * 2 * np.sqrt(3) * g3 * HB2M * np.sqrt(2 * abs(n[c + 1]) / l2) * kz
        H[c, :, c + 1, :] = term
        H[c + 1, :, c, :] = term.conj().T
    for c in (0, 1):
        p = n[c + 2]
        term = -np.sqrt(3) * (g2 + g3) * unit * np.sqrt(abs(p * (p - 1))) * one
        H[c, :, c + 2, :] = term
        H[c + 2, :, c, :] = term
    first = 0 if keep_missing else max(0, 3 - N)
    return H[first:, :, first:, :].reshape((4 - first) * d, -1)


def lowest(H, count):
    return eigvalsh(H, subset_by_index=[0, count - 1])


# ---- independent Hamiltonian from p orbitals and spin ----
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L6 = [np.kron(a, np.eye(2)) for a in L]
S6 = [np.kron(np.eye(3), a) for a in S]
J6 = [a + b for a, b in zip(L6, S6)]
states = eigh(sum(a @ a for a in J6) + 0.1 * J6[2])[1]
FOUR, SIX = states[:, 2:], states                   # J=3/2 only; all six


def orbital_pair(i, j):
    m = np.zeros((3, 3))
    m[i, j] = 1
    return np.kron(m, np.eye(2))


def model(U, parameters, axial, split_off=0.0):
    """Coefficients of k_i k_j, constant term and mj values in the basis U."""
    a1, a2, a3, kap = parameters
    C = np.zeros((3, 3, U.shape[1], U.shape[1]), complex)
    for i in range(3):
        for j in range(3):
            if i == j:
                m = (a1 - 2 * a2) * np.eye(6) + 6 * a2 * orbital_pair(i, i)
            else:
                m = 3 * a3 * (orbital_pair(i, j) + orbital_pair(j, i))
            C[i, j] = HB2M * U.conj().T @ m @ U
    mj = np.diag(U.conj().T @ J6[2] @ U).real
    if axial:                                       # average over rotations about z
        total = np.zeros_like(C)
        for phi in 2 * np.pi * np.arange(8) / 8:
            co, si = np.cos(phi), np.sin(phi)
            R = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
            D = np.exp(-1j * phi * mj)
            turned = np.einsum('ik,jl,klab->ijab', R, R, C)
            total += turned * D[:, None] * D.conj()[None, :] / 8
        C = total
    LS = sum(a @ b for a, b in zip(L6, S6))
    constant = (ZEEMAN * ((3 * kap + 1) * L6[2] - 2 * S6[2])
                + split_off * (np.eye(6) - 2 * LS) / 3)
    return C, U.conj().T @ constant @ U, mj


def plane_operators(size, squeeze=1.0, shift=0.0):
    """kx = -i d/dx and ky = x/l^2 in displaced, squeezed oscillator functions."""
    b = np.diag(np.sqrt(np.arange(1, size + 4)), 1)
    length = np.sqrt(length_squared(FIELD))
    kx = -1j * (b - b.T) / (np.sqrt(2) * squeeze * length)
    ky = (squeeze * (b + b.T) / np.sqrt(2) + shift * np.eye(size + 4)) / length
    return [kx, ky]


def assemble(parts, plane, size, zops):
    C, constant, _ = parts
    kz, kz2, potential = zops
    one_n, one_z = np.eye(size), np.eye(len(kz))

    def kron3(a, b, c):
        return np.kron(a, np.kron(b, c))

    H = kron3(C[2, 2], one_n, kz2) + kron3(np.eye(len(constant)), one_n, potential)
    H = H + kron3(constant, one_n, one_z)
    for i in range(2):
        H += kron3(C[i, 2] + C[2, i], plane[i][:size, :size], kz)
        for j in range(2):
            product = (plane[i] @ plane[j] + plane[j] @ plane[i]) / 2
            H += kron3(C[i, j], product[:size, :size], one_z)
    return H


def reduce_basis(zops, count):
    kz, kz2, potential = zops
    T = eigh(HB2M * (g1 - 2 * g2) * kz2 + potential)[1][:, :count]
    return tuple(T.T @ a @ T for a in zops)


def well_edge(inside, outside):
    """Lowest level of the finite well from wave-function matching."""
    def mismatch(E):
        k = np.sqrt(E / (HB2M * inside))
        q = np.sqrt((DEPTH - E) / (HB2M * outside))
        return inside * k * np.tan(k * WIDTH / 2) - outside * q
    top = HB2M * inside * (np.pi / WIDTH)**2
    return brentq(mismatch, 1e-6, top * (1 - 1e-9), xtol=1e-12)


parameters = (g1, g2, g3, kappa)
zops, z_matrix = sine_basis(80)

# Zeeman sign: one remote band with operator order kept gives kappa = x
x = 1.3
plane = plane_operators(12)
k_ops = plane + [0.2 * np.eye(16)]
ordered = sum(np.kron(6 * x * HB2M * FOUR.conj().T @ orbital_pair(i, j) @ FOUR,
                      (k_ops[i] @ k_ops[j])[:12, :12])
              for i in range(3) for j in range(3))
point = (np.array([[0.2]]), np.array([[0.04]]), np.array([[0.0]]))
luttinger = assemble(model(FOUR, (2 * x, x, x, x), False), plane, 12, point)
assert np.allclose(ordered, luttinger, atol=1e-9)

# completeness: merged blocks against a basis that does not know N
small = reduce_basis(zops, 5)
merged = np.sort(np.concatenate([eigvalsh(block(N, small)) for N in range(46)]))[:30]
size = 48
direct = lowest(assemble(model(FOUR, parameters, True),
                         plane_operators(size, 1.15, 0.4), size, small), 30)
complete_error = np.max(np.abs(merged - direct))
assert complete_error < 1e-4, complete_error

# z expansion against finite differences, extrapolated in the step
coarse, fine = (lowest(block(5, difference_grid(h)), 4) for h in (0.2, 0.1))
grid_error = np.max(np.abs((4 * fine - coarse) / 3 - lowest(block(5, zops), 4)))
assert grid_error < 0.01, grid_error                # step potential limits both sides

# N = 0 against wave-function matching
hh1 = well_edge(g1 - 2 * g2, g1 - 2 * g2)
lh1 = well_edge(g1 + 2 * g2, g1 + 2 * g2)
formula0 = hh1 + ZEEMAN * (g1 + g2 - 3 * kappa)
ground = lowest(block(0, zops), 1)[0]
assert abs(formula0 - ground) < 3e-3, (formula0, ground)

# false levels when missing components are retained
false_levels = []
for N in range(3):
    true = eigvalsh(block(N, zops))
    naive = eigvalsh(block(N, zops, keep_missing=True))
    assert max(np.min(np.abs(naive - e)) for e in true[:10]) < 1e-7
    assert naive[0] < direct[0] - 0.1
    false_levels.append(naive[0])

# worked example and convergence
table, weights = [], []
for N in range(9):
    values, vectors = eigh(block(N, zops), subset_by_index=[0, 1])
    w = np.sum(np.abs(vectors[:, 0].reshape(-1, 80))**2, axis=1)
    table.append(values)
    weights.append(np.concatenate([np.zeros(4 - len(w)), w]))
table = np.array(table)
more = np.array([lowest(block(N, sine_basis(110)[0]), 2) for N in range(9)])
wide = np.array([lowest(block(N, sine_basis(100, 10.5)[0]), 2) for N in range(9)])
basis_shift = np.max(np.abs(more - table))
box_shift = np.max(np.abs(wide - table))
assert basis_shift < 0.01 and box_shift < 0.02, (basis_shift, box_shift)

# sizes of neglected effects
mid, size = reduce_basis(zops, 8), 24
plane = plane_operators(size)


def levels_by_label(parts, labels, modulus, count):
    H = assemble(parts, plane, size, mid)
    label = np.rint(np.arange(size)[None, :] + parts[2][:, None] + 1.5).astype(int)
    label = np.repeat(label.ravel(), len(mid[0]))
    if modulus:
        label = label % modulus
    result = []
    for value in labels:
        pick = np.flatnonzero(label == value)
        result.append(lowest(H[np.ix_(pick, pick)], count))
    return np.array(result)


axial4 = model(FOUR, parameters, True)
warp = (levels_by_label(model(FOUR, parameters, False), range(4), 4, 2)
        - levels_by_label(axial4, range(4), 4, 2))
SPLIT = 340.0
split = (levels_by_label(model(SIX, parameters, True, SPLIT), range(9), 0, 1)
         - levels_by_label(axial4, range(9), 0, 1))[:, 0]
assert abs(split[0]) < 1e-7                         # N = 0 has no split-off partner
density = sc.e * FIELD / sc.h                       # one filled level, m^-2
EPS = 13.0
well_field = sc.e * density / (2 * EPS * sc.epsilon_0) * 1e-6     # meV/nm
tilted = (zops[0], zops[1], zops[2] + well_field * z_matrix)
stark = np.array([lowest(block(N, tilted), 1)[0] for N in range(9)]) - table[:, 0]
BARRIER, CUBIC = 2.5, 0.02
barrier_shift = well_edge(g1 - 2 * g2, BARRIER) - hh1
cubic_shift = -2 * CUBIC * ZEEMAN * 1.5**3

print(f"Luttinger g1, g2, g3, kappa: {g1} {g2} {g3} {kappa}")
print(f"well width {WIDTH} nm, depth {DEPTH} meV, field {FIELD} T")
print(f"magnetic length {np.sqrt(length_squared(FIELD)):.3f} nm")
print(f"mu_B B {ZEEMAN:.4f} meV; hbar^2/2m0 {HB2M:.3f} meV nm^2")
print(f"zero-field edges HH1 {hh1:.3f} meV, LH1 {lh1:.3f} meV")
print(f"N=0 level: formula {formula0:.4f} meV, block {ground:.4f} meV")
print("N, lowest two levels (meV), weights of lowest in 3/2 1/2 -1/2 -3/2")
for N in range(9):
    print(f"{N}  {table[N, 0]:.3f}  {table[N, 1]:.3f}  "
          + " ".join(f"{w:.3f}" for w in weights[N]))
order = sorted((table[N, i], N) for N in range(9) for i in range(2))[:6]
print("six lowest, N:meV  " + "  ".join(f"{N}:{e:.3f}" for e, N in order))
print(f"N=3 minus N=0 lowest level {table[3, 0] - table[0, 0]:.3f} meV")
for field in (2.5, 5.0, 10.0):
    pair = [lowest(block(N, zops, field), 1)[0] for N in (0, 3)]
    print(f"field {field} T: lowest N=0 {pair[0]:.3f}, N=3 {pair[1]:.3f} meV")
for N in range(3):
    print(f"lowest false level if missing parts kept, N={N}: {false_levels[N]:.3f} meV")
print(f"merged blocks vs direct basis, 30 levels up to {direct[-1]:.2f} meV:"
      f" max difference {complete_error:.1e} meV")
print(f"sine basis vs finite differences, N=5: {grid_error:.1e} meV")
print(f"shift, 80 to 110 sine functions: {basis_shift:.1e} meV")
print(f"shift, box 26 to 31 nm (100 functions): {box_shift:.1e} meV")
print("NEGLECTED EFFECTS")
print(f"warping, two lowest levels per N mod 4: max shift {np.max(np.abs(warp)):.3f} meV")
print(f"split-off band at {SPLIT} meV, lowest level N=0..8 shifts (meV):")
print("  " + " ".join(f"{s:.3f}" for s in split))
print(f"hole density of one filled level {density * 1e-4:.3e} cm^-2")
print(f"one-sided doping, permittivity {EPS}: mean field {well_field * 10:.2f} kV/cm")
print(f"  shift of N=0 {stark[0]:.3f} meV; largest change of spacing to N=0"
      f" {np.max(np.abs(stark - stark[0])):.3f} meV")
print(f"barrier g1-2*g2 = {BARRIER} instead of {g1 - 2 * g2}: HH1 shift"
      f" {barrier_shift:.3f} meV")
print(f"cubic Zeeman q = {CUBIC}: N=0 shift {cubic_shift:.3f} meV")
print(f"thermal energy at 4.2 K {sc.k * 4.2 / sc.e * 1e3:.3f} meV")
print("PASS")
```

Running it gives:

```
Luttinger g1, g2, g3, kappa: 7.0 2.0 3.0 1.2
well width 10.0 nm, depth 150.0 meV, field 10.0 T
magnetic length 8.113 nm
mu_B B 0.5788 meV; hbar^2/2m0 38.100 meV nm^2
zero-field edges HH1 8.154 meV, LH1 22.917 meV
N=0 level: formula 11.2798 meV, block 11.2803 meV
N, lowest two levels (meV), weights of lowest in 3/2 1/2 -1/2 -3/2
0  11.280  35.449  0.000 0.000 0.000 1.000
1  17.632  18.429  0.000 0.000 0.057 0.943
2  18.254  19.481  0.000 0.383 0.064 0.553
3  9.817  16.380  0.840 0.027 0.117 0.016
4  12.700  16.145  0.666 0.037 0.255 0.042
5  14.842  16.737  0.555 0.040 0.345 0.060
6  16.777  17.795  0.491 0.041 0.399 0.070
7  18.681  19.152  0.451 0.041 0.434 0.075
8  20.610  20.714  0.425 0.042 0.457 0.076
six lowest, N:meV  3:9.817  0:11.280  4:12.700  5:14.842  4:16.145  3:16.380
N=3 minus N=0 lowest level -1.463 meV
field 2.5 T: lowest N=0 8.936, N=3 8.918 meV
field 5.0 T: lowest N=0 9.717, N=3 9.352 meV
field 10.0 T: lowest N=0 11.280, N=3 9.817 meV
lowest false level if missing parts kept, N=0: -22.888 meV
lowest false level if missing parts kept, N=1: -8.466 meV
lowest false level if missing parts kept, N=2: 5.029 meV
merged blocks vs direct basis, 30 levels up to 30.29 meV: max difference 4.3e-13 meV
sine basis vs finite differences, N=5: 6.1e-04 meV
shift, 80 to 110 sine functions: 1.0e-03 meV
shift, box 26 to 31 nm (100 functions): 1.2e-03 meV
NEGLECTED EFFECTS
warping, two lowest levels per N mod 4: max shift 1.913 meV
split-off band at 340.0 meV, lowest level N=0..8 shifts (meV):
  -0.000 -0.080 -0.263 -0.128 -0.245 -0.346 -0.435 -0.516 -0.589
hole density of one filled level 2.418e+11 cm^-2
one-sided doping, permittivity 13.0: mean field 16.83 kV/cm
  shift of N=0 -0.531 meV; largest change of spacing to N=0 0.467 meV
barrier g1-2*g2 = 2.5 instead of 3.0: HH1 shift -0.219 meV
cubic Zeeman q = 0.02: N=0 shift -0.078 meV
thermal energy at 4.2 K 0.362 meV
PASS
```
